\section*{Edge magnetism of a zigzag graphene ribbon in the mean-field Hubbard model}

\section{Two magnetic edges and one channel}

A narrow graphene ribbon cut along the zigzag direction has electron states concentrated at its two edges. Repulsion between electrons on the same atom can magnetise these edges. Their moments may then point the same way or opposite ways, and the choice decides whether the ribbon, used as a transistor channel, has a band gap. We compare the two arrangements at half filling, one electron per atom, in mean field with all moments along one axis.

The method can first be carried out by hand on two atoms, one standing for each edge.

\section{Two sites by hand}

Let sites $A$ and $B$ be joined by hopping $-\tau$, with $\tau>0$, and hold two electrons. With one electron per site on average, define
\begin{equation}
m_i=\tfrac12(n_{i\uparrow}-n_{i\downarrow}),\qquad n_{i\uparrow}=\tfrac12+m_i,\quad n_{i\downarrow}=\tfrac12-m_i .
\end{equation}
We write the repulsion as $U(n_{i\uparrow}-\frac12)(n_{i\downarrow}-\frac12)$. At fixed electron number this differs from $Un_{i\uparrow}n_{i\downarrow}$ by a constant. Its mean-field value is $-Um_i^2$.

\textbf{Antiparallel.} Put $m_A=m$, $m_B=-m$. An up electron is repelled by the down density, so its matrix is
\begin{equation}
H_\uparrow=\begin{pmatrix}-Um&-\tau\\-\tau&Um\end{pmatrix},\qquad \varepsilon=\pm\Delta,\quad \Delta=\sqrt{\tau^2+U^2m^2}.
\end{equation}
The projector on the lower level is $P=\frac12(1-H_\uparrow/\Delta)$. Its first diagonal element gives the new moment, and its off-diagonal element is $b$:
\begin{equation}
m'=\frac{Um}{2\Delta},\qquad b=\frac{\tau}{2\Delta},\qquad m'^2+b^2=\tfrac14 .
\end{equation}
Each spin contributes kinetic energy $-2\tau b$, so
\begin{equation}
E=-4\tau b-2Um'^2=-4\tau b-\tfrac U2+2Ub^2 .
\end{equation}
Setting $dE/db=-4\tau+4Ub=0$ gives $b=\tau/U$, a minimum because the second derivative is $4U$. Hence
\begin{equation}
m^2=\tfrac14-\frac{\tau^2}{U^2},\qquad E_{\rm anti}=-\frac U2-\frac{2\tau^2}{U}\qquad(U>2\tau).
\end{equation}

\textbf{Parallel.} With both electrons up, $m_A=m_B=\frac12$. The up levels are $-U/2\pm\tau$, both negative when $U>2\tau$, so the state reproduces itself. Hopping gains nothing, and $E_{\rm par}=-U/2$. The antiparallel state is lower by $2\tau^2/U$.

Now iterate. For $U=4\tau$ and starting moment $m=1/4$, the map gives $0.354$, then $0.408$, approaching $\sqrt{3/16}=0.433$. The energies of the first two filled states are $-2.414\tau$ and $-2.488\tau$, approaching $-2.5\tau$. The energy falls at each step, and we shall see why.

One feature does not carry over. The parallel pair has a gap, $U-2\tau$, because its single coupling $\tau$ is smaller than $U/2$. In a ribbon the coupling between the edges depends on wave number, and the gap closes.

\section{The ribbon}

A ribbon of $N$ zigzag chains has atoms $A_i,B_i$, $i=0,\dots,N-1$, in each period $a$. The edge atoms are $A_0$ and $B_{N-1}$. Each $A_i$ has two neighbours $B_i$, displaced by $\pm a/2$ along the ribbon, while $B_i$ and $A_{i+1}$ lie at the same longitudinal position. With Bloch phases taken at the atomic positions, the hopping matrix $T(k)$ is real, with elements
\begin{equation}
T_{A_iB_i}=-tx,\qquad T_{B_iA_{i+1}}=-t,\qquad x=2\cos(ka/2).
\end{equation}

To decouple the repulsion, set $u=n_\uparrow-\frac12$ and $v=n_\downarrow-\frac12$, with averages $m$ and $-m$. Dropping the product of fluctuations,
\begin{equation}
Uuv\to U\left(u\langle v\rangle+v\langle u\rangle-\langle u\rangle\langle v\rangle\right)=-Umu+Umv+Um^2 .
\end{equation}
With $M={\rm diag}(m_i)$, therefore,
\begin{equation}
H_\uparrow=T-UM,\qquad H_\downarrow=T+UM .
\end{equation}

Let $S$ be $+1$ on $A$ and $-1$ on $B$. Hopping joins opposite sublattices, so $STS=-T$, while $SMS=M$. Hence $SH_\uparrow S=-H_\downarrow$: each up level $\varepsilon$ has a down partner $-\varepsilon$. Filling all negative levels gives
\begin{equation}
P_\downarrow=1-SP_\uparrow S,\qquad n_{i\downarrow}=1-n_{i\uparrow}.
\end{equation}
The chemical potential is thus zero, and the assumed charge of one per site is self-consistent. Also ${\rm Tr}\,TP_\downarrow=-{\rm Tr}\,STSP_\uparrow={\rm Tr}\,TP_\uparrow$, since ${\rm Tr}\,T=0$. With $P=P_\uparrow$ and $\langle\cdot\rangle_k$ the average over wave number, the energy per cell is
\begin{equation}
E[P]=2\langle{\rm Tr}\,TP\rangle_k-U\sum_i\mu_i^2,\qquad \mu_i=\langle P_{ii}\rangle_k-\tfrac12 .
\label{energy}
\end{equation}

\section{The iteration and why it descends}

Since $(m_i-\mu_i)^2\ge0$, we have $-\mu_i^2\le m_i^2-2m_i\mu_i$, with equality at $m_i=\mu_i$. So $E[P]$ is the minimum over $m$ of
\begin{align}
G(P,m)&=2\langle{\rm Tr}\,TP\rangle_k-2U\sum_im_i\mu_i+U\sum_im_i^2\nonumber\\
&=2\langle{\rm Tr}(T-UM)P\rangle_k+U\sum_i(m_i+m_i^2).
\end{align}
At fixed $m$, $G$ is least when $P$ fills the negative levels of $H_\uparrow$. At fixed $P$, it is least when $m=\mu$. The algorithm alternates these minimisations:
\begin{enumerate}
\item Choose edge moments of equal or opposite sign.
\item At each $k$, diagonalise $T-UM$ and fill its negative levels.
\item Replace $m_i$ by $\mu_i$; repeat until the moments stop changing.
\end{enumerate}
No step can raise $E$, so no mixing of old and new moments is needed. Descent does not guarantee the global minimum.

The mirror $A_i\leftrightarrow B_{N-1-i}$ leaves $T$ unchanged. Moments even under it stay even, since $H_\uparrow$ is then symmetric. Odd moments stay odd, since the mirror then exchanges $H_\uparrow$ and $H_\downarrow$. Even and odd starts therefore lead to the parallel and antiparallel solutions, unless the edge moments shrink to zero. Enforcing the parity after each step removes rounding errors that would otherwise break it.

\section{Why antiparallel edges win}

The comparison can be made without solving the equations. Order the $A$ sites before the $B$ sites and write, at each $k$,
\begin{equation}
P=\tfrac12+\begin{pmatrix}\alpha&\beta\\\beta^T&\delta\end{pmatrix}.
\end{equation}
Since $P^2=P$, the block matrix squares to $\frac14$:
\begin{equation}
\alpha^2+\beta\beta^T=\tfrac14,\qquad \delta^2+\beta^T\beta=\tfrac14,\qquad \alpha\beta+\beta\delta=0 .
\end{equation}
Replace $\alpha$ by $|\alpha|=(\frac14-\beta\beta^T)^{1/2}$ and $\delta$ by $-|\delta|=-(\frac14-\beta^T\beta)^{1/2}$, keeping $\beta$. The diagonal blocks of the square are unchanged. The off-diagonal block becomes $|\alpha|\beta-\beta|\delta|$. This vanishes because $f(\beta\beta^T)\beta=\beta f(\beta^T\beta)$ for any polynomial $f$, and a polynomial can match the square root at every eigenvalue involved. The new matrix is therefore a projector. Its rank is $N$, because $\beta\beta^T$ and $\beta^T\beta$ have the same eigenvalues and the two new traces cancel.

Its kinetic energy is the same, since $T$ meets only $\beta$. For the moments, expand $\alpha=\sum_n\alpha_nu_nu_n^T$:
\begin{equation}
|\alpha|_{ii}=\sum_n|\alpha_n|u_{n,i}^2\ge\Big|\sum_n\alpha_nu_{n,i}^2\Big|=|\alpha_{ii}|,
\end{equation}
and likewise for $\delta$. Averaging over $k$ preserves the inequality, as $\langle|\alpha_{ii}|\rangle_k\ge|\langle\alpha_{ii}\rangle_k|$. No moment has shrunk, so by Eq.~(\ref{energy}) the energy has not risen. All $A$ moments are now non-negative and all $B$ moments non-positive. The edges, being on opposite sublattices, are antiparallel unless a moment vanishes.

Thus, for any $N$ and any $U>0$, no parallel state of this class lies below the best antiparallel one. The argument leaves room for equality. In the two-site example the replacement turns $\uparrow\uparrow$ into $\uparrow\downarrow$ at equal energy, and the gain $2\tau^2/U$ comes from the relaxation that follows. For the ribbon, strict inequality is a numerical result for the cases below.

\section{Gap or metal}

\textbf{Antiparallel.} Suppose $m_i>0$ on every $A$ site and $m_i<0$ on every $B$ site. For a unit vector $y$ on the $A$ sites, $T$ contributes nothing and
\begin{equation}
y^TH_\uparrow y=-U\sum_{i\in A}m_iy_i^2\le-U\min_i|m_i| .
\end{equation}
The $A$ sites span $N$ dimensions, so by the min-max principle at least $N$ levels lie at or below $-U\min|m_i|$. The $B$ sites likewise give $N$ levels at or above $+U\min|m_i|$. At $ka=\pi$, $x=0$ and the two edge atoms decouple, with levels $\mp U|m_{\rm edge}|$. Hence
\begin{equation}
2U\min_i|m_i|\le E_g\le2U|m_{\rm edge}| .
\end{equation}

\textbf{Parallel.} Let both edge moments be positive and $U\max|m_i|<t$. At $k=0$ the off-diagonal block $Q$ of $T$ has entries $-2t$ and $-t$, so $\|Qy\|\ge2t\|y\|-t\|y\|=t\|y\|$. The levels of $T$ are plus and minus the singular values of $Q$: $N$ lie at or below $-t$ and $N$ at or above $t$. The term $-UM$ shifts each ordered level by at most $U\max|m_i|<t$, so $N$ up levels remain negative.

At $ka=\pi$ the two edge levels $-Um_{\rm edge}$ are negative. The other atoms form $N-1$ pairs with hopping $-t$. Each pair has determinant $U^2mm'-t^2<0$, hence one negative level. The total is $N+1$. Levels vary continuously with $k$, so an up band crosses zero, the chemical potential, and the state is metallic.

For a single crossing at $k_F$ in $0<k<\pi/a$, the extra up level is filled in a fraction $1-k_Fa/\pi$ of the zone. Down electrons are fewer by the same number, so the moment per cell is
\begin{equation}
\mathcal M=2(1-k_Fa/\pi)\,\mu_B .
\label{moment}
\end{equation}

\section{The two-site picture inside the ribbon}

A zero-energy state on the $A$ sites must satisfy $x\psi_i+\psi_{i+1}=0$ at each $B_i$ with $i<N-1$, so $\psi_i\propto(-x)^i$. It decays from the edge when $|x|<1$, that is, for $2\pi/3<ka\le\pi$. A mirror-image state lives on $B$. The condition fails only at $B_{N-1}$, where $T\psi$ has magnitude $tx^N$ before normalisation. With the squared norm $\sum_ix^{2i}=(1-x^{2N})/(1-x^2)$ for each state, their coupling is
\begin{equation}
\tau(k)=tx^N\frac{1-x^2}{1-x^{2N}},\qquad
h(k)=U\frac{\sum_im_{A_i}x^{2i}}{\sum_ix^{2i}},
\end{equation}
where $h$ is the exchange field averaged over the edge state. Projected on these two states, the up levels are $-h\pm\tau$ for parallel edges and $\pm\sqrt{h^2+\tau^2}$ for antiparallel edges. The parallel bands cross zero where $\tau=h$. The antiparallel ones avoid it.

\section{A ribbon eight chains wide}

Take $N=8$, $t=U=2.7$ eV and bond length 0.142 nm, so that $a=0.246$ nm and the width is 1.56 nm. The averages use 240 wave numbers in the half zone. The numerical output follows this text.

The antiparallel edge moment is $0.266\,\mu_B$ and the parallel one $0.258\,\mu_B$ ($0.257\,\mu_B$ when the band crossing is located exactly rather than on the grid). Relative to the nonmagnetic state the energies are $-68.4$ and $-61.5$ meV per cell, so
\begin{equation}
E_{\rm par}-E_{\rm anti}=6.9\ {\rm meV\ per\ cell},
\end{equation}
or 80 K per cell after division by $k_B$. This is not a transition temperature. With 120 wave numbers the difference changes by 0.02 meV.

With the band crossing located exactly, the kinetic part of the difference is $-1.6$ meV and the interaction part $+8.5$ meV. Unlike their sum, these parts are sensitive to the grid, because the parallel state is a metal: 240 wave numbers give $-1.0$ and $+7.9$ meV, and 200 give $-2.3$ and $+9.2$ meV. The parallel state thus has slightly lower kinetic energy and loses through its smaller moments. Applying the sublattice replacement to it gives a state still 6.3 meV above the antiparallel solution. Most of the gain comes from relaxation, as in the two-site example.

The antiparallel gap is $E_g=0.44$ eV, at $k=0.763\,\pi/a$. The rigorous bounds are 0.028 and 0.718 eV; the lower one is weak because the inner moments are small. The edge-state projection does better. At that wave number $x=0.727$, and the listed moments give $\tau=0.100$ eV and $h=0.195$ eV, hence
\begin{equation}
2\sqrt{0.195^2+0.100^2}\ {\rm eV}=0.44\ {\rm eV}.
\end{equation}
Towards $\pi/a$ the coupling vanishes but $h$ grows, as the state contracts onto the edge atom. Away from $\pi/a$, $h$ falls and $\tau$ grows. The minimum lies between.

In the parallel state the number of negative up levels rises from 8 at $k=0$ to 9 at $\pi/a$, with a crossing at $0.743\,\pi/a$. There the projection gives $\tau=0.153$ eV and $h=0.153$ eV, as the crossing condition requires. Equation~(\ref{moment}) gives $2(1-0.743)=0.514\,\mu_B$ per cell. Summing the site moments gives 0.517, a difference within the wave-number spacing.

Two further tests were made. The first goes outside the reduced equations: a ring of 24 cells was built from atomic coordinates, with separate spin densities and the lowest levels filled. It reproduced the energies of both states on the matching wave-number grid to about $10^{-14}$ eV per cell. The second keeps the reduced equations but drops the imposed parity. For $N=6$ and 16 wave numbers, four random starts, each run for at most 400 steps, ended between 0 and 9.7 meV above the antiparallel energy, none below it. The upper value is the energy of the parallel solution on the same grid. A descending iteration can settle there, so it need not reach the lowest state from every start.

At fixed $U=2.7$ eV, widening the ribbon from $N=4$ to $N=12$ lowers the energy difference from 14.5 to 3.7 meV per cell and the gap from 0.57 to 0.34 eV. At fixed $N=8$, raising $U$ from 2.0 to 3.4 eV raises the difference from 4.8 to 9.3 meV and the gap from 0.32 to 0.57 eV.

\section{What a real channel would change}

The hopping and bond length are rough typical values for graphene. The effective $U$ is less certain, and the range just quoted shows what that uncertainty does to the result. Second-neighbour hopping breaks the symmetry between positive and negative levels. With a rough value of $0.1t$, site charges free to adjust and an electronic temperature of 300 K, the free-energy difference is 6.4 meV per cell and the gap 0.43 eV. Without that hopping, at the same temperature and on the same grid, they are 6.4 meV and 0.44 eV.

Thermal rotation of the moments matters more. Turning them slowly along the ribbon, with their lengths fixed and the edges locked antiparallel, costs $J(1-\cos\theta)$ per cell with $J=251$ meV. The value of $J$ comes from $\theta$ up to 0.1 rad. Thermal angles are several times larger. At 0.45 rad per cell, a uniform turn with the moment lengths free to relax costs about 16\% less than this form gives, and at 0.8 rad 37\% less. By 1.6 rad the moments have vanished and the cost has levelled off at the 68 meV of the nonmagnetic state, under $3k_BT$, while the form rises to 500 meV. Using the form there, with coupling between neighbouring cells only, is an assumption, and the correlation length below is probably an overestimate, since the lower cost at large angles shortens it, possibly by a large factor. Treat each cell as one classical direction. Successive angles in an open chain are independent, with weight $e^{K\cos\theta}$ and $K=J/k_BT=251/25.85=9.7$, so correlations fall by a factor $\langle\cos\theta\rangle$ per cell:
\begin{equation}
\xi=-\frac{a}{\ln\langle\cos\theta\rangle},\qquad \langle\cos\theta\rangle=\coth K-\frac1K=0.897 .
\end{equation}
This gives $\xi=2.3$ nm at 300 K, about nine cells. Locking the edges over that length is worth $9.2\times6.9\approx63$ meV, more than $k_BT$ but not by a large factor, and less over a shorter correlation length. A 10 nm channel at room temperature would therefore not keep one magnetic axis along its length. The uniform state computed here describes short segments at best, and how such disorder alters the gap is not calculated.

For a perfectly ordered ribbon, the slowest midgap decay constant is $\kappa=0.715$ nm$^{-1}$. The tunnelling factor over 10 nm is $e^{-2\kappa L}=6\times10^{-7}$, without prefactors. The thermal factor for reaching a band edge from midgap at 300 K is $e^{-E_g/2k_BT}\approx2\times10^{-4}$, which is larger. A transverse field of $E_g/(e\times{\rm width})=2.8$ MV/cm drops a potential equal to the gap across the ribbon. This is a scale, not a computed closing field, and smaller fields already matter: in the same mean-field model, with site charges free to adjust, 0.85 MV/cm narrows the gap from 0.44 to 0.36 eV. The model screens the field only through the on-site $U$; long-range screening in a real ribbon would raise the applied field needed for the same effect.

Real ribbons also have rough or chemically altered edges, and a sufficiently disordered edge lacks the periodic edge states used here. That effect, the long-range Coulomb interaction and quantum fluctuations of the moments are left out and have not been sized. The ordering and the gap are results of the mean-field model for perfect edges at half filling. Doping moves the chemical potential from zero and removes the symmetry on which the ordering proof rests.

\section*{Computed results}
\begin{verbatim}
hopping t = 2.70 eV, repulsion U = 2.70 eV, chains N = 8
bond = 0.142 nm, period a = 0.2460 nm
ribbon width = 1.562 nm
iterations on 120 k points: antiparallel 18, parallel 15
edge moment, antiparallel = 0.2659 Bohr magnetons
edge moment, parallel = 0.2580 Bohr magnetons
antiparallel moments, sites 1-8 (Bohr magnetons):
  +0.2659 -0.0406 +0.0542 -0.0192 +0.0224 -0.0118 +0.0129 -0.0103
parallel moments, sites 1-8 (Bohr magnetons):
  +0.2580 -0.0387 +0.0463 -0.0163 +0.0143 -0.0071 +0.0037 -0.0018
E(antiparallel)-E(nonmagnetic) = -68.42 meV/cell
E(parallel)-E(nonmagnetic) = -61.53 meV/cell
E(parallel)-E(antiparallel) = 6.89 meV/cell
  same, divided by kB = 80 K per cell
  kinetic part = -0.98 meV/cell
  interaction part = 7.87 meV/cell
  same difference on 120 k points = 6.87 meV/cell
E(staggered trial)-E(antiparallel) = 6.31 meV/cell
largest ring/k-space energy mismatch = 1.4e-14 eV/cell
lowest random-start excess, N = 6: -0.0000 meV/cell
highest random-start excess, N = 6: 9.7036 meV/cell
antiparallel gap = 0.4411 eV at k = 0.7633 pi/a
gap bounds = 0.0277 eV and 0.7179 eV
parallel: negative up levels 8 at k=0, 9 at k=pi/a
parallel: band crossing at k = 0.7430 pi/a
parallel: moment per cell = 0.5167 Bohr magnetons
  moment from crossing = 0.5139 Bohr magnetons
N = 4, U = 2.7 eV: gap 0.5685 eV, difference 14.46 meV/cell
N = 12, U = 2.7 eV: gap 0.3402 eV, difference 3.71 meV/cell
N = 8, U = 2.0 eV: gap 0.3191 eV, difference 4.82 meV/cell
N = 8, U = 3.4 eV: gap 0.5718 eV, difference 9.30 meV/cell
300 K, second-neighbour hopping 0.00 eV:
  free-energy difference = 6.38 meV/cell
  antiparallel band gap = 0.4427 eV (negative: overlap)
  edge moments: anti 0.2659, parallel 0.2567 Bohr magnetons
300 K, second-neighbour hopping 0.27 eV:
  free-energy difference = 6.39 meV/cell
  antiparallel band gap = 0.4293 eV (negative: overlap)
  edge moments: anti 0.2658, parallel 0.2565 Bohr magnetons
thermal energy at 300 K = 25.85 meV
spin-spiral stiffness = 250.8 meV per cell
spin correlation length at 300 K = 2.26 nm
midgap decay constant = 0.7154 1/nm
tunnelling factor over 10 nm = 6.11e-07
transverse field, gap/(e width) = 2.82 MV/cm
\end{verbatim}
